# Impurity scattering when single donors merge into doubly charged centres: a numerical check

```python
# RESULT UNDER TEST: replacing singly charged donors (density N) by doubly
# charged point centres (density N/2) doubles the Born momentum-relaxation rate
# at fixed carrier energy E and screening length L.
# Closed form: rate = Nc Z^2 e^4 [ln(1+b)-b/(1+b)] / [16 pi eps^2 sqrt(2m) E^1.5]
# Nc: density of centres, Z: charge number, eps: permittivity, m: carrier mass,
# b = 8 m E L^2 / hbar^2, k: carrier wave number, q: momentum transfer / hbar.
# Parameters are rough values in the regime of n-type silicon at 300 K.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, gamma, expit

hbar, e, m0, kB = const.hbar, const.e, const.m_e, const.k
eps_r, temperature, donor_density = 11.7, 300.0, 1e23
mass_long, mass_trans, valleys = 0.92 * m0, 0.19 * m0, 6
mass = 3 / (1 / mass_long + 2 / mass_trans)
eps = eps_r * const.epsilon_0
energy = 0.08 * e
kT = kB * temperature
L = np.sqrt(eps * kT / (e**2 * donor_density))
kappa = 1 / L
k = np.sqrt(2 * mass * energy) / hbar
b = 4 * k**2 * L**2
bohr = 4 * np.pi * eps * hbar**2 / (mass * e**2)


def born_rate(Z, density, E):
    bb = 8 * mass * E * L**2 / hbar**2
    bracket = np.log1p(bb) - bb / (1 + bb)
    return density * Z**2 * e**4 * bracket / (
        16 * np.pi * eps**2 * np.sqrt(2 * mass) * E**1.5)


# The screened potential solves the screened Poisson equation away from r = 0.
r_s, L_s = sp.symbols("r L", positive=True)
phi = sp.exp(-r_s / L_s) / r_s
laplacian = sp.diff(r_s**2 * sp.diff(phi, r_s), r_s) / r_s**2
assert sp.simplify(laplacian - phi / L_s**2) == 0
assert sp.limit(-r_s**2 * sp.diff(phi, r_s), r_s, 0) == 1

# Its Fourier transform, by radial quadrature in units of L.
for q_scaled in (0.3, 1.0, 5.0, 15.0):
    integral = quad(lambda x: np.exp(-x), 0, 40, weight="sin",
                    wvar=q_scaled, limit=300)[0]
    numeric = 4 * np.pi * integral / q_scaled
    assert abs(numeric * (q_scaled**2 + 1) / (4 * np.pi) - 1) < 1e-6


# Golden rule: integrate over all final states with a narrow Gaussian in energy.
def golden_rule_rate(Z, density):
    width_k = 0.01 * kappa
    kp = k + width_k * np.linspace(-8, 8, 161)
    width_E = hbar**2 * k * width_k / mass
    E_final = hbar**2 * kp**2 / (2 * mass)
    peak = np.exp(-0.5 * ((E_final - energy) / width_E)**2)
    peak /= width_E * np.sqrt(2 * np.pi)
    node, weight = np.polynomial.legendre.leggauss(400)
    s, ws = (node + 1) / 2, weight / 2      # s = sin(theta/2)
    q2 = (k - kp[:, None])**2 + 4 * k * kp[:, None] * s**2
    V2 = (Z * e**2 / (eps * (q2 + kappa**2)))**2
    angular = (V2 * 2 * s**2 * 4 * s) @ ws
    radial = np.sum(kp**2 * peak * angular) * (kp[1] - kp[0])
    return density * 2 * np.pi / hbar * radial / (4 * np.pi**2)


rate_single = born_rate(1, donor_density, energy)
rate_double = born_rate(2, donor_density / 2, energy)
golden_single = golden_rule_rate(1, donor_density)
golden_double = golden_rule_rate(2, donor_density / 2)
assert abs(golden_single / rate_single - 1) < 2e-3
assert abs(golden_double / rate_single - 2) < 4e-3

# Random ensembles at fixed total charge: mean |sum Z exp(iq.r)|^2 per charge.
rng = np.random.default_rng(7)
total_charge, samples = 40, 40000
ensemble = {}
for fraction in (0.0, 0.5, 1.0):
    doubles = int(round(fraction * total_charge / 2))
    charges = np.r_[np.ones(total_charge - 2 * doubles), 2 * np.ones(doubles)]
    position = rng.random((samples, len(charges), 3))
    power = []
    for index in ((1, 0, 0), (0, 2, 0), (1, 1, 3)):
        phase = 2 * np.pi * (position @ np.array(index, float))
        power.append(np.mean(np.abs(np.exp(1j * phase) @ charges)**2))
    ensemble[fraction] = np.mean(power) / total_charge
    # Statistical error is about 0.3 percent for these sample numbers.
    assert abs(ensemble[fraction] / (1 + fraction) - 1) < 0.02

# Pairs with finite separation d and random orientation.
node, weight = np.polynomial.legendre.leggauss(2000)
q_grid = k * (node + 1)
transport_weight = weight * q_grid**3 / (q_grid**2 + kappa**2)**2
transport_weight /= transport_weight.sum()


def pair_factor(d):
    return 1 + np.sum(transport_weight * np.sinc(q_grid * d / np.pi))


c_node, c_weight = np.polynomial.legendre.leggauss(60)
for d in (1e-9, 5e-9):
    amplitude = 1 + np.exp(1j * q_grid[:, None] * d * c_node)
    oriented = (np.abs(amplitude)**2 / 2) @ (c_weight / 2)
    assert abs(np.sum(transport_weight * oriented) - pair_factor(d)) < 1e-9
assert abs(pair_factor(1e-11) - 2) < 1e-3
assert abs(pair_factor(1e-6) - 1) < 1e-2


# Partial waves of the full screened potential; positive Z means attraction.
# With r = exp(x) and u = sqrt(r) y the radial equation is y'' = f y.
def partial_wave_cross_section(Z):
    kn, Ln, an = k * 1e-9, L * 1e9, bohr * 1e9
    ell = np.arange(91)
    dx = 8e-4
    r = np.exp(np.arange(np.log(1e-4), np.log(12 * Ln), dx))
    local = r**2 * kn**2 + 2 * Z * r * np.exp(-r / Ln) / an
    centrifugal = (ell + 0.5)**2
    ratio = np.exp((ell + 0.5) * dx)
    for value in local[1:-1]:
        T = dx**2 / 12 * (centrifugal - value)
        ratio = (2 + 10 * T) / (1 - T) - 1 / ratio
    T1 = dx**2 / 12 * (centrifugal - local[-2])
    T2 = dx**2 / 12 * (centrifugal - local[-1])
    u_ratio = ratio * (1 - T1) / (1 - T2) * np.sqrt(r[-1] / r[-2])
    z1, z2 = kn * r[-2], kn * r[-1]
    j1, j2 = z1 * spherical_jn(ell, z1), z2 * spherical_jn(ell, z2)
    y1, y2 = z1 * spherical_yn(ell, z1), z2 * spherical_yn(ell, z2)
    delta = np.arctan2(j2 - u_ratio * j1, y2 - u_ratio * y1)
    terms = (ell[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2
    return 4 * np.pi / kn**2 * terms.sum()


speed = hbar * k / mass
born_sigma = rate_single / (donor_density * speed) * 1e18
# Averaging attraction and repulsion removes the correction odd in Z.
weak = [0.5 * (partial_wave_cross_section(s) + partial_wave_cross_section(-s))
        for s in (0.02, 0.04)]
assert abs(weak[0] / (0.02**2 * born_sigma) - 1) < 5e-3
assert abs(weak[1] / (2 * weak[0]) - 2) < 1e-2
sigma_1 = partial_wave_cross_section(1)
sigma_2 = partial_wave_cross_section(2)


# Ellipsoidal band: Born rate of a rigidly displaced distribution, along and across.
# The rigid shift is a one-function variational trial: it overestimates the rates,
# so its mobility is a lower bound and can't give the sign of the anisotropy effect.
def ellipsoid_rates(ml, mt):
    c, w = np.polynomial.legendre.leggauss(160)
    cosphi = np.cos((np.arange(160) + 0.5) * np.pi / 160)
    s = np.sqrt(1 - c**2)
    kl2, kt2 = 2 * ml * energy / hbar**2, 2 * mt * energy / hbar**2
    along = across = 0.0
    for ci, si, wi in zip(c, s, w):
        dz2 = ((ci - c)**2)[:, None]
        dp2 = (si**2 + s**2)[:, None] - 2 * si * s[:, None] * cosphi
        V2 = (e**2 / eps / (kl2 * dz2 + kt2 * dp2 + kappa**2))**2
        along += wi / 2 * np.sum(w / 2 * np.mean(V2 * dz2, axis=1))
        across += wi / 2 * np.sum(w / 2 * np.mean(V2 * dp2 / 2, axis=1))
    md = (ml * mt**2)**(1 / 3)
    dos = md**1.5 * np.sqrt(2 * energy) / (2 * np.pi**2 * hbar**3)
    factor = donor_density * 2 * np.pi / hbar * dos * 1.5
    return factor * along, factor * across


iso = ellipsoid_rates(mass, mass)
assert max(abs(x / rate_single - 1) for x in iso) < 2e-3
rate_along, rate_across = ellipsoid_rates(mass_long, mass_trans)
mob_aniso = e / 3 * (1 / (rate_along * mass_long)
                     + 2 / (rate_across * mass_trans)) * 1e4

# Fermi-Dirac carriers: chemical potential and screening length.
mass_dos = (mass_long * mass_trans**2)**(1 / 3)
Nc_band = 2 * valleys * (mass_dos * kT / (2 * np.pi * hbar**2))**1.5


def carrier_density(eta):
    # x = t^2 removes the square-root edge.
    value = quad(lambda t: 2 * t**2 * expit(eta - t**2), 0, 8,
                 epsabs=1e-13, epsrel=1e-11)[0]
    return Nc_band * 2 / np.sqrt(np.pi) * value


eta = brentq(lambda x: carrier_density(x) / donor_density - 1, -12, 5)
slope = (carrier_density(eta + 1e-3) - carrier_density(eta - 1e-3)) / 2e-3
L_fermi = np.sqrt(eps * kT / (e**2 * slope))
assert abs(L_fermi / L - 1) < 0.01

# Ionization at this chemical potential; levels lie below the band edge, in eV.
level_single, level_first, level_second = 0.045, 0.3, 0.6
kT_eV = kT / e
mu_eV = eta * kT_eV
ionized_single = 1 / (1 + 2 * np.exp((mu_eV + level_single) / kT_eV))
ionized_double = 1 / (1 + 2 * np.exp((mu_eV + level_second) / kT_eV)
                      + np.exp((2 * mu_eV + level_first + level_second) / kT_eV))

# Thermal mobility, without and with acoustic-type lattice scattering.
# The Born rate is used at all energies, although it is poor for slow carriers.
lattice_mobility = 1400.0
tau_lattice = lattice_mobility * 1e-4 * mass / e * gamma(2.5)


def thermal_mobility(Z, density, lattice):
    def integrand(x):
        rate = born_rate(Z, density, x * kT)
        if lattice:
            rate += np.sqrt(x) / tau_lattice
        return x**1.5 * np.exp(-x) / rate * 1e12
    value = sum(quad(integrand, lo, hi, limit=200)[0]
                for lo, hi in ((1e-6, 0.1), (0.1, 5), (5, 50)))
    return e / mass * value * 1e-12 / gamma(2.5) * 1e4


imp_1 = thermal_mobility(1, donor_density, False)
imp_2 = thermal_mobility(2, donor_density / 2, False)
all_1 = thermal_mobility(1, donor_density, True)
all_2 = thermal_mobility(2, donor_density / 2, True)
assert 1 < all_1 / all_2 < imp_1 / imp_2

coulomb_radius = e**2 / (4 * np.pi * eps * kT)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Total donor charge density / e", donor_density * 1e-6, "cm^-3")
show("Density of doubly charged centres", donor_density / 2 * 1e-6, "cm^-3")
show("Relative permittivity", eps_r)
show("Longitudinal mass", mass_long / m0, "m0")
show("Transverse mass", mass_trans / m0, "m0")
show("Isotropic conductivity mass", mass / m0, "m0")
show("Carrier energy", energy / e, "eV")
show("Thermal energy kT", kT_eV, "eV")
show("Screening length L", L * 1e9, "nm")
show("Wave number k", k * 1e-9, "nm^-1")
show("Parameter b", b)
show("Bracket ln(1+b)-b/(1+b)", np.log1p(b) - b / (1 + b))
show("Born rate, single donors", rate_single, "s^-1")
show("Born rate, double centres", rate_double, "s^-1")
show("Ratio from final-state integration", golden_double / golden_single, "", ".6f")
show("Relaxation time, single", 1e12 / rate_single, "ps")
show("Relaxation time, double", 1e12 / rate_double, "ps")
show("Mobility at this energy, single", e / mass / rate_single * 1e4, "cm2/Vs")
show("Mobility at this energy, double", e / mass / rate_double * 1e4, "cm2/Vs")
for fraction, value in ensemble.items():
    show(f"Random-ensemble factor, merged fraction {fraction}", value)
for d_nm in (0.25, 1.0, 5.0, 20.0):
    show(f"Pair factor at separation {d_nm} nm", pair_factor(d_nm * 1e-9))
show("Effective Bohr radius", bohr * 1e9, "nm")
show("Born parameter 1/(k a), Z=1", 1 / (k * bohr))
show("Born parameter 2/(k a), Z=2", 2 / (k * bohr))
show("Born transport cross section, Z=1", born_sigma, "nm^2")
show("Born transport cross section, Z=2", 4 * born_sigma, "nm^2")
show("Partial-wave cross section, Z=1", sigma_1, "nm^2")
show("Partial-wave cross section, Z=2", sigma_2, "nm^2")
show("Merging factor from partial waves", sigma_2 / (2 * sigma_1))
show("Merging factor, weak potential", weak[1] / (2 * weak[0]), "", ".5f")
show("Ellipsoid rate along axis / isotropic rate, rigid shift", rate_along / rate_single)
show("Ellipsoid rate across axis / isotropic rate, rigid shift", rate_across / rate_single)
show("Ellipsoid mobility at this energy, single, rigid-shift lower bound", mob_aniso, "cm2/Vs")
show("Fermi-Dirac screening length", L_fermi * 1e9, "nm", ".5g")
show("Chemical potential from band edge", mu_eV, "eV")
show("Radius where Coulomb energy is kT, Z=1", coulomb_radius * 1e9, "nm")
show("Radius where Coulomb energy is kT, Z=2", 2 * coulomb_radius * 1e9, "nm")
show("Donor spacing N^(-1/3)", donor_density**(-1 / 3) * 1e9, "nm")
show("Momentum-relaxation length, double centres", speed / rate_double * 1e9, "nm")
show("Thermal Born impurity mobility, single", imp_1, "cm2/Vs")
show("Thermal Born impurity mobility, double", imp_2, "cm2/Vs")
show("Rough lattice mobility (input)", lattice_mobility, "cm2/Vs")
show("Total mobility with Born impurity rate, single", all_1, "cm2/Vs")
show("Total mobility with Born impurity rate, double", all_2, "cm2/Vs")
show("Rough shallow single-donor depth (input)", level_single, "eV")
show("Ionized fraction, shallow single donor, lowest level only", ionized_single)
show("Rough double-donor first depth (input)", level_first, "eV")
show("Rough double-donor second depth (input)", level_second, "eV")
show("Doubly ionized fraction at this chemical potential, deep double donor", ionized_double)
print("every check passed")
```

Output:

```
Temperature: 300 K
Total donor charge density / e: 1e+17 cm^-3
Density of doubly charged centres: 5e+16 cm^-3
Relative permittivity: 11.7
Longitudinal mass: 0.92 m0
Transverse mass: 0.19 m0
Isotropic conductivity mass: 0.2583 m0
Carrier energy: 0.08 eV
Thermal energy kT: 0.02585 eV
Screening length L: 12.93 nm
Wave number k: 0.7365 nm^-1
Parameter b: 362.7
Bracket ln(1+b)-b/(1+b): 4.899
Born rate, single donors: 6.011e+11 s^-1
Born rate, double centres: 1.202e+12 s^-1
Ratio from final-state integration: 2.000000
Relaxation time, single: 1.664 ps
Relaxation time, double: 0.8318 ps
Mobility at this energy, single: 1.133e+04 cm2/Vs
Mobility at this energy, double: 5663 cm2/Vs
Random-ensemble factor, merged fraction 0.0: 0.9987
Random-ensemble factor, merged fraction 0.5: 1.513
Random-ensemble factor, merged fraction 1.0: 2.006
Pair factor at separation 0.25 nm: 1.996
Pair factor at separation 1.0 nm: 1.932
Pair factor at separation 5.0 nm: 1.392
Pair factor at separation 20.0 nm: 1.047
Effective Bohr radius: 2.397 nm
Born parameter 1/(k a), Z=1: 0.5665
Born parameter 2/(k a), Z=2: 1.133
Born transport cross section, Z=1: 18.21 nm^2
Born transport cross section, Z=2: 72.85 nm^2
Partial-wave cross section, Z=1: 17.65 nm^2
Partial-wave cross section, Z=2: 60.61 nm^2
Merging factor from partial waves: 1.717
Merging factor, weak potential: 1.99968
Ellipsoid rate along axis / isotropic rate, rigid shift: 0.3918
Ellipsoid rate across axis / isotropic rate, rigid shift: 1.28
Ellipsoid mobility at this energy, single, rigid-shift lower bound: 1.073e+04 cm2/Vs
Fermi-Dirac screening length: 12.937 nm
Chemical potential from band edge: -0.1451 eV
Radius where Coulomb energy is kT, Z=1: 4.761 nm
Radius where Coulomb energy is kT, Z=2: 9.521 nm
Donor spacing N^(-1/3): 21.54 nm
Momentum-relaxation length, double centres: 274.5 nm
Thermal Born impurity mobility, single: 9267 cm2/Vs
Thermal Born impurity mobility, double: 4633 cm2/Vs
Rough lattice mobility (input): 1400 cm2/Vs
Total mobility with Born impurity rate, single: 988.1 cm2/Vs
Total mobility with Born impurity rate, double: 827.7 cm2/Vs
Rough shallow single-donor depth (input): 0.045 eV
Ionized fraction, shallow single donor, lowest level only: 0.9601
Rough double-donor first depth (input): 0.3 eV
Rough double-donor second depth (input): 0.6 eV
Doubly ionized fraction at this chemical potential, deep double donor: 5.677e-11
every check passed
```
